# The missing gap of the half-filled Hubbard dimer in Kohn-Sham theory, part 1

(Sections cited here and not found follow in the second part.)

## First half: exact energies and the Kohn-Sham gap

### 1. Definitions and conventions

Two equivalent sites, labelled 1 and 2, carry one orbital each. Each orbital can hold one electron of spin up and one of spin down. The Hamiltonian is

$$
H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t>0,\quad U\ge 0 .
$$

Here $c^\dagger_{i\sigma}$ creates an electron of spin $\sigma$ on site $i$, and $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$. The first term moves an electron between the sites. The second costs an energy $U$ whenever both electrons of a pair sit on the same site. All energies are in eV. The site energy is set to zero.

The total electron number is $N$, and half filling means $N=2$. The lowest energy with $N$ electrons is $E(N)$. The ionization energy and the electron affinity of the half-filled dimer are

$$
I=E(1)-E(2),\qquad A=E(2)-E(3).
$$

The fundamental gap is the energy needed to take an electron from one neutral dimer and give it to another, distant one:

$$
E_g=I-A=E(1)+E(3)-2E(2).
$$

A common site energy $\varepsilon_0$ would add $N\varepsilon_0$ to $E(N)$. Then $I$ and $A$ would both change by $-\varepsilon_0$, and $E_g$ would stay the same. With $\varepsilon_0=0$ the values of $I$ and $A$ can be negative. This has no bearing on the gap, because the model has no states in which an electron escapes to the vacuum.

One abbreviation will be used throughout:

$$
S=\sqrt{U^2+16t^2}.
$$

The result to be derived is that $E_g=S-2t$, that the exact Kohn-Sham eigenvalue gap is $2t$, and that the difference

$$
\Delta_{xc}=S-4t
$$

is a jump of the exact exchange-correlation potential as the electron number passes through 2.

### 2. One electron and three electrons

With one electron there is no repulsion. In the basis "electron on site 1, electron on site 2" the Hamiltonian is

$$
\begin{pmatrix}0&-t\\-t&0\end{pmatrix}.
$$

The sum of the two basis states, divided by $\sqrt2$, has energy $-t$. It is the bonding orbital. The difference, divided by $\sqrt2$, has energy $+t$ and is the antibonding orbital. Therefore

$$
E(1)=-t .
$$

With three electrons, take the case of two up electrons and one down electron. The up electrons occupy both sites. They cannot hop, because each target orbital is already filled. The down electron can sit on either site, and on either one it meets an up electron, so the repulsion is $U$ in both configurations.

To fix the sign of the hopping element, write the states as $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}c^\dagger_{i\downarrow}|0\rangle$. The hopping operator for down spin contains one creation and one annihilation operator. It therefore passes the up operators without a change of sign, and its matrix element is $-t$. The matrix is

$$
\begin{pmatrix}U&-t\\-t&U\end{pmatrix},
$$

with eigenvalues $U\mp t$. Hence

$$
E(3)=U-t .
$$

Exchanging the roles of up and down gives the same energy. The two remaining cases are $E(0)=0$ and $E(4)=2U$, since four electrons fill both sites and cannot hop.

### 3. Two electrons

If both electrons have spin up, they occupy different sites, cannot hop and do not repel each other. The energy is zero. The same holds for two down electrons.

For one up and one down electron define

$$
|ij\rangle=c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}|0\rangle ,
$$

so that the first label gives the position of the up electron and the second that of the down electron. With this fixed order of operators, each hop again carries the factor $-t$ with no further sign. The Hamiltonian acts as follows:

$$
\begin{aligned}
H|11\rangle&=U|11\rangle-t\left(|21\rangle+|12\rangle\right),\\
H|22\rangle&=U|22\rangle-t\left(|12\rangle+|21\rangle\right),\\
H|12\rangle&=-t\left(|22\rangle+|11\rangle\right),\\
H|21\rangle&=-t\left(|11\rangle+|22\rangle\right).
\end{aligned}
$$

Because the sites are equivalent, sums and differences simplify these equations. Let

$$
|C\rangle=\frac{|12\rangle+|21\rangle}{\sqrt2},\quad
|T\rangle=\frac{|12\rangle-|21\rangle}{\sqrt2},\quad
|P_\pm\rangle=\frac{|11\rangle\pm|22\rangle}{\sqrt2}.
$$

The state $|C\rangle$ is covalent, with one electron per site. The states $|P_\pm\rangle$ are ionic, with both electrons on one site.

Subtracting the last two equations gives $H|T\rangle=0$. This state is the third member of the triplet, whose other members are the two states with parallel spins. Subtracting the first two equations gives $H|P_-\rangle=U|P_-\rangle$, because the hopping terms cancel.

Adding the last two equations gives $-2t(|11\rangle+|22\rangle)$. After division by $\sqrt2$ this is

$$
H|C\rangle=-2t|P_+\rangle .
$$

Adding the first two gives in the same way

$$
H|P_+\rangle=U|P_+\rangle-2t|C\rangle .
$$

The factor 2 arises because either of the two electrons can hop. The problem has been reduced to the matrix

$$
\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix}
$$

in the basis $|C\rangle,|P_+\rangle$. Its eigenvalues $E$ satisfy

$$
(0-E)(U-E)-4t^2=0,\qquad\text{or}\qquad E^2-UE-4t^2=0 .
$$

The solutions are

$$
E=\frac{U\pm\sqrt{U^2+16t^2}}{2}=\frac{U\pm S}{2}.
$$

Since $S>U$, the lower solution is negative. It lies below the triplet at zero and below the odd ionic state at $U$. The ground state is therefore a single, nondegenerate singlet with

$$
E(2)=\frac{U-S}{2}.
$$

### 4. What the ground state looks like

Write the ground state as $\alpha|C\rangle+\beta|P_+\rangle$ with $\alpha^2+\beta^2=1$. The weight $\beta^2$ is the probability of finding both electrons on the same site. It follows from the derivative of the energy with respect to $U$. For a normalized eigenstate this derivative equals the expectation value of $\partial H/\partial U$, which is the number of doubly occupied sites. Thus

$$
\beta^2=\frac{dE(2)}{dU}=\frac12\left(1-\frac{U}{S}\right),
$$

where $dS/dU=U/S$ was used. At $U=0$ the probability is $1/2$: the electrons move independently. It falls as $U$ grows, because the electrons avoid each other. It stays above zero for every finite $U$, since $S>U$.

The site densities do not show this avoidance. The ground state is unchanged when the sites are interchanged, so $n_1=n_2=1$ for every $U$. Here and below $n_i$ without a spin label is the mean number of electrons on site $i$. Two systems with very different motion of the electrons thus share one density. This is the reason why the Kohn-Sham gap of this dimer will not depend on $U$.

### 5. The fundamental gap

Insert the three energies into the definition:

$$
\begin{aligned}
E_g&=E(1)+E(3)-2E(2)\\
&=-t+(U-t)-(U-S)\\
&=S-2t .
\end{aligned}
$$

The two terms in $U$ cancel, and the repulsion survives inside $S$. At $U=0$ one has $S=4t$ and $E_g=2t$, the distance between the bonding and antibonding levels. For $U\gg t$ the gap approaches $U-2t$. The cost is then that of putting a second electron on an occupied site. It is reduced by $t$ for the extra electron and by $t$ for the hole, since each is free to move between the sites.

### 6. The Kohn-Sham dimer at two electrons

The Kohn-Sham system is a dimer of electrons that do not repel each other. It has the same hopping $t$, and its site potentials are chosen so that it reproduces the site densities of the interacting dimer. In this lattice version of density functional theory the two numbers $n_1,n_2$ play the part of the density. The potential is the same for both spins.

Let the potentials on the two sites be $v+d/2$ and $v-d/2$. The constant $v$ shifts both levels and does not affect the orbitals, so it can be left out for the moment. The one-electron matrix is

$$
h=\begin{pmatrix}d/2&-t\\-t&-d/2\end{pmatrix},\qquad
\text{with levels }\mp e,\quad e=\sqrt{t^2+d^2/4}.
$$

The levels follow from $h^2=(t^2+d^2/4)\,\mathbf 1$ and from the vanishing trace. Let the lower orbital have amplitudes $a$ and $b$. The first row of the eigenvalue equation reads

$$
\frac d2a-tb=-ea,\qquad\text{so}\qquad b=\frac{e+d/2}{t}\,a .
$$

The difference of the two probabilities, divided by their sum, is

$$
\frac{a^2-b^2}{a^2+b^2}=\frac{t^2-(e+d/2)^2}{t^2+(e+d/2)^2}.
$$

Now use $t^2=e^2-d^2/4=(e-d/2)(e+d/2)$ and cancel the common factor $e+d/2$, which is positive:

$$
\frac{a^2-b^2}{a^2+b^2}=\frac{(e-d/2)-(e+d/2)}{(e-d/2)+(e+d/2)}=-\frac{d}{2e}.
$$

Both electrons occupy this orbital, so

$$
n_1-n_2=-\frac{d}{e}=-\frac{2d}{\sqrt{d^2+4t^2}} .
$$

The sign is as expected: the site with the higher potential holds fewer electrons. The derivative with respect to $d$ is $-8t^2/(d^2+4t^2)^{3/2}$, which is negative for every $d$. Each density difference between $-2$ and $2$ therefore belongs to one value of $d$. The interacting dimer has $n_1=n_2$, and so the exact Kohn-Sham potential has $d=0$.

The Kohn-Sham levels are $v-t$ and $v+t$. The lower one holds both electrons and the upper one is empty. The exact Kohn-Sham gap is

$$
\varepsilon_{\rm LUMO}-\varepsilon_{\rm HOMO}=2t .
$$

It falls short of the fundamental gap by

$$
E_g-2t=S-4t .
$$

This is not a failure of the exact functional. The exact functional gives the correct total energies for one, two and three electrons, and hence the correct $I-A$. What falls short is the eigenvalue difference of a single calculation at $N=2$.

The value $2t$ needs no more than symmetry. Any potential that is the same on both sites and for both spins gives it, whether it comes from the exact functional or from an approximate one. Within this dimer, a more accurate potential of that kind cannot bring the eigenvalue gap closer to $I-A$. Approximations that break the symmetry between the sites or the spins, or that use an orbital-dependent operator in place of a potential, are outside this statement.

## Second half: the jump of the potential, its meaning and an example

### 7. Results carried over

The dimer has hopping $t$, on-site repulsion $U$ and zero site energy, and $S=\sqrt{U^2+16t^2}$. Its lowest energies are

$$
E(0)=0,\quad E(1)=-t,\quad E(2)=\frac{U-S}{2},\quad E(3)=U-t,\quad E(4)=2U .
$$

The ionization energy is $I=E(1)-E(2)$, the affinity is $A=E(2)-E(3)$, and $I-A=S-2t$. The exact Kohn-Sham gap at $N=2$ is $2t$. The two-electron ground state is $\alpha|C\rangle+\beta|P_+\rangle$, with $|C\rangle$ covalent, $|P_+\rangle$ the even ionic state and $\beta\neq0$. The odd ionic state $|P_-\rangle$ has energy $U$, and the triplet has energy zero.

### 8. Fractional electron number

A dimer that exchanges electrons with a distant reservoir can have a fractional mean number $N$. It is then described by an ensemble, that is, by states of integer number $M$ with probabilities $p_M$. The mean energy is at least $\sum_M p_ME(M)$.

Which mixture is lowest depends on the second differences of $E$. They are

$$
\begin{aligned}
E(0)-2E(1)+E(2)&=2t+\frac{U-S}{2},\\
E(1)-2E(2)+E(3)&=S-2t,\\
E(2)-2E(3)+E(4)&=2t+\frac{U-S}{2}.
\end{aligned}
$$

From $S^2=U^2+16t^2\le(U+4t)^2$ follows $S\le U+4t$, so the first and third are not negative. From $S\ge4t$ follows that the second is at least $2t$. The energies thus form a convex sequence. The lowest mixture combines the two integers next to $N$, and the energy is a straight line between them. Its slope is $E(2)-E(1)=-I$ for $1<N<2$ and $E(3)-E(2)=-A$ for $2<N<3$.

### 9. The functional and its derivative

Let $F(n_1,n_2)$ be the lowest mean value of $H$ among all ensembles with site densities $n_1$ and $n_2$. Let $T_s(n_1,n_2)$ be the same quantity at $U=0$. The Hartree-exchange-correlation energy and potential are

$$
E_{Hxc}=F-T_s,\qquad v_{Hxc,i}=\frac{\partial E_{Hxc}}{\partial n_i}.
$$

At equal densities $n_1=n_2=N/2$ the functional $F$ is the straight-line energy of section 8. It cannot be lower, and the mixture of symmetric ground states has the required densities.

The derivatives exist at fractional $N$. They are, up to sign, the site potentials that produce the given density, so it must be shown that these are unique. Add potentials $c\pm d/2$ to the sites. The operator $n_1-n_2$ connects each of the ground states with $N=1,2,3$ to an excited state. A difference $d\ne0$ therefore lowers each energy in second order. The energies are even and concave in $d$, so they have their single maximum at $d=0$. By convex duality, $F$ is the maximum over potentials of the lowest energy minus $\sum_i v_in_i$, and this selects $d=0$. The constant $c$ is fixed because the two neighbouring electron numbers must be equally favourable. The potential is unique, and the argument holds also at $U=0$.

By symmetry $v_{Hxc,1}=v_{Hxc,2}=v_{Hxc}$. Along the line $n_1=n_2=N/2$ each density changes by $dN/2$, so

$$
\frac{dE_{Hxc}}{dN}=\frac12\left(v_{Hxc,1}+v_{Hxc,2}\right)=v_{Hxc}.
$$

The fundamental gap is $S-2t$ and the exact Kohn-Sham gap is $2t$, and at equal site densities $v_{Hxc}$ is the slope of $E_{Hxc}$ in $N$. It remains to compare this slope on the two sides of $N=2$, to show that its jump is the missing $S-4t$, and to examine what the jump means, with a worked example and the effects the model leaves out.
